**Localisation length of a weakly disordered resonator chain near band centre**

The program examines $\xi=C(\varepsilon)J^2/\sigma^2$, where $\xi$ is the amplitude localisation length in resonators, $J$ the coupling, $\sigma^2$ the resonance-frequency variance, $\delta$ the detuning and $\varepsilon=\delta J/\sigma^2$. The prefactor is $[\Gamma(1/4)/\Gamma(3/4)]^2\simeq8.75$ at the exact centre and tends to 8 for $|\varepsilon|\gg1$. The program asserts the small-disorder averages against the exact one-site map, the central prefactor against quadrature, and the transmission formula against a Green-function inversion. It also asserts agreement with simulated random chains at three detunings and three disorder strengths, and for two-valued errors. For $J=100$ GHz and $\sigma=10$ GHz the output gives a predicted central length of 875.4 resonators and a simulated one of $874.9\pm3.4$. The fitted exponent of $\xi$ against $\sigma/J$ is $-1.996$. The participation of closed-chain modes changes by a factor of 3.76 when $\sigma$ is doubled, within the asserted 20% of the scaling value 4. A last assertion confirms the linewidth at which loss alone gives the same amplitude decay.

## Verification by program

```python
"""
Localisation length of a weakly disordered resonator chain near band centre.

Result under test:  xi = C(eps) * J^2 / sigma^2,   eps = delta * J / sigma^2,
  C(0) = [Gamma(1/4)/Gamma(3/4)]^2,   C -> 8 for |eps| >> 1.
Symbols: J coupling, sigma standard deviation of the resonance frequencies,
  delta detuning from band centre, s = sigma/J, x = delta/J,
  xi in resonators, defined by <ln T> = -2 N / xi for N resonators.
Recurrence for the mode amplitudes: a[n+1] = (x - u[n]) a[n] - a[n-1],
  u[n] = resonance-frequency error / J.
"""
import numpy as np
from scipy.integrate import quad
from scipy.linalg import eigh_tridiagonal
from scipy.special import gamma

rng = np.random.default_rng(20240611)


def phase_harmonic(eps, size=60):
    """Mean of cos(4 theta) from the stationary phase distribution."""
    m = np.arange(1, size + 1)
    matrix = np.diag(12.0 * m - 8j * eps)
    matrix += np.diag(2.0 * m[1:] - 1, -1) + np.diag(2.0 * m[:-1] + 1, 1)
    rhs = np.zeros(size, complex)
    rhs[0] = -1.0
    return np.linalg.solve(matrix, rhs)[0].real


def prefactor(eps):
    return 8.0 / (1.0 + phase_harmonic(eps))


def run_chains(draw, x_values, sites, first):
    """ln T after 'first' and after 'sites' resonators; mean cos(4 theta).

    draw() returns one frequency error for each chain of the ensemble.
    Both columns of the transfer matrix are propagated.
    """
    x = np.asarray(x_values, float)[:, None]
    current = previous = None
    harmonics = []
    for n in range(1, sites + 1):
        u = draw()
        if current is None:
            current = np.zeros((len(x), 2, len(u)))
            previous = np.zeros_like(current)
            current[:, 0] = 1.0
            previous[:, 1] = 1.0
        v = x - u
        current, previous = v[:, None, :] * current - previous, current
        if n == first or n == sites:
            norm2 = (current**2 + previous**2).sum(axis=1)
            log_t = np.log(4.0 / (norm2 + 2.0))
            if n == first:
                log_t_first = log_t
        if (n > first and n % 50 == 0) or n == sites:
            a2, b2 = current[:, 0]**2, previous[:, 0]**2
            c2 = a2 / (a2 + b2)
            harmonics.append((8 * c2**2 - 8 * c2 + 1).mean(axis=1))
    return log_t_first, log_t, np.mean(harmonics, axis=0)


def decay_rate(log_t_first, log_t, length):
    """Inverse localisation length and its standard error."""
    rate = -(log_t - log_t_first) / (2.0 * length)
    return rate.mean(axis=1), rate.std(axis=1) / np.sqrt(rate.shape[1])


# --- local averages: exact one-site map against the small-disorder forms ---
s_small = 0.01
x_small = s_small**2
theta = np.linspace(0.0, np.pi, 41)
growth, drift, spread = 0.0, 0.0, 0.0
for start in (theta, theta + np.pi / 2):
    for v in (x_small + s_small, x_small - s_small):
        new_a = v * np.cos(start) - np.sin(start)
        new_b = np.cos(start)
        turn = np.angle((new_a + 1j * new_b) * np.exp(-1j * start) / 1j)
        growth = growth + np.log(np.hypot(new_a, new_b)) / 4
        drift = drift + turn / 4
        spread = spread + turn**2 / 4
tol_local = 10 * s_small**4
s2 = s_small**2
assert np.allclose(growth, s2 / 8 * (1 + np.cos(4 * theta)),
                   rtol=0, atol=tol_local)
assert np.allclose(drift, -x_small / 2 - s2 / 8 * np.sin(4 * theta),
                   rtol=0, atol=tol_local)
assert np.allclose(spread, s2 / 8 * (3 + np.cos(4 * theta)),
                   rtol=0, atol=tol_local)

# --- centre prefactor: Fourier solution, quadrature, gamma functions ---
c_centre = (gamma(0.25) / gamma(0.75))**2
weight = quad(lambda t: (3 + np.cos(4 * t))**-0.5, 0, np.pi / 2)[0]
moment = quad(lambda t: np.cos(4 * t) * (3 + np.cos(4 * t))**-0.5,
              0, np.pi / 2)[0]
assert abs(phase_harmonic(0.0) - moment / weight) < 1e-9
assert abs(8 / (1 + moment / weight) - c_centre) < 1e-8
assert abs(prefactor(100.0) - 8.0) < 1e-3

# --- transmission formula against inversion of the open-chain matrix ---
errors = rng.normal(0.0, 0.7, 12)
source = iter(errors)
_, log_t_short, _ = run_chains(lambda: np.array([next(source)]), [0.0], 12, 6)
open_chain = np.diag(errors).astype(complex)
open_chain += np.diag(np.ones(11), 1) + np.diag(np.ones(11), -1)
open_chain[0, 0] -= 1j      # matched semi-infinite clean chain on each side
open_chain[-1, -1] -= 1j
green = np.linalg.inv(-open_chain)
t_green = 4 * abs(green[0, -1])**2
t_transfer = float(np.exp(log_t_short[0, 0]))
assert abs(t_green - t_transfer) < 1e-10

# --- worked example: round model parameters, ordinary frequencies ---
J, sigma = 100.0, 10.0              # GHz
pitch_um, carrier_ghz = 20.0, 2.0e5
detunings = np.array([0.0, 1.0, 10.0])
s = sigma / J
eps_values = detunings * J / sigma**2
c_values = np.array([prefactor(e) for e in eps_values])
xi_values = c_values / s**2

chains, sites, first = 4000, 20000, 5000


def uniform_errors(width):
    half = np.sqrt(3.0) * width
    return lambda: half * (2.0 * rng.random(chains) - 1.0)


lt_first, lt_last, cos4 = run_chains(uniform_errors(s), detunings / J,
                                     sites, first)
rate, error = decay_rate(lt_first, lt_last, sites - first)
# tolerance: four standard errors plus the neglected next order, relative s^2
assert np.all(abs(rate - 1 / xi_values) < 4 * error + s**2 / xi_values)
assert rate[0] < 0.95 * s**2 / 8     # uniform-phase value fails at centre
predicted_cos4 = np.array([phase_harmonic(e) for e in eps_values])
assert np.all(abs(cos4 - predicted_cos4) < 0.01)

# --- scaling with disorder strength at exact centre ---
strengths = [0.05, s, 0.2]
centre_rates, centre_errors = [], []
for strength in strengths:
    if strength == s:
        r, e = rate[0], error[0]
    else:
        f, l, _ = run_chains(uniform_errors(strength), [0.0], sites, first)
        r_all, e_all = decay_rate(f, l, sites - first)
        r, e = r_all[0], e_all[0]
    expected = strength**2 / c_centre
    assert abs(r - expected) < 4 * e + strength**2 * expected
    centre_rates.append(r)
    centre_errors.append(e)
exponent = np.polyfit(np.log(strengths), -np.log(centre_rates), 1)[0]
assert abs(exponent + 2.0) < 0.04

# --- only the variance matters: two-valued frequency errors ---
f, l, _ = run_chains(lambda: s * (2.0 * (rng.random(chains) < 0.5) - 1.0),
                     [0.0], sites, first)
rate_two, error_two = decay_rate(f, l, sites - first)
assert abs(rate_two[0] - s**2 / c_centre) < (4 * error_two[0]
                                             + s**4 / c_centre)

# --- extent of closed-chain modes near the centre ---
mode_sites, extents = 6000, []
for strength in (0.15, 0.30):
    participation = []
    for _ in range(4):
        half = np.sqrt(3.0) * strength
        _, modes = eigh_tridiagonal(rng.uniform(-half, half, mode_sites),
                                    np.ones(mode_sites - 1),
                                    select='v', select_range=(-0.1, 0.1))
        participation.extend(1.0 / (modes**4).sum(axis=0))
    extents.append(np.mean(participation))
extent_ratio = extents[0] / extents[1]
# finite number of modes and the finite frequency window limit the accuracy
assert abs(extent_ratio / 4.0 - 1.0) < 0.2

# --- loss alone: linewidth that gives the same amplitude decay ---
linewidth = 4 * J / xi_values[0]
lossy = np.array([[0.5j * linewidth / J, -1.0], [1.0, 0.0]])
loss_rate = np.log(abs(np.linalg.eigvals(lossy)).max())
assert abs(loss_rate * xi_values[0] - 1.0) < 1e-4

print(f"coupling J = {J:.0f} GHz, sigma = {sigma:.0f} GHz")
print(f"sigma/J = {s:.3f}, J^2/sigma^2 = {1 / s**2:.1f}")
print(f"centre window sigma^2/J = {sigma**2 / J:.3f} GHz")
print(f"C at exact centre (gamma functions) = {c_centre:.4f}")
print(f"C at exact centre / 8 = {c_centre / 8:.4f}")
for i, d in enumerate(detunings):
    print(f"detuning {d:.0f} GHz: eps = {eps_values[i]:.1f}, "
          f"C = {c_values[i]:.4f}")
    print(f"  xi predicted = {xi_values[i]:.1f} resonators")
    print(f"  xi simulated = {1 / rate[i]:.1f} +- "
          f"{error[i] / rate[i]**2:.1f} resonators")
    print(f"  mean cos(4 theta): predicted {predicted_cos4[i]:.4f}, "
          f"simulated {cos4[i]:.4f}")
print(f"ensemble: {chains} chains, slope from {first} to {sites} sites")
for strength, r, e in zip(strengths, centre_rates, centre_errors):
    print(f"centre, sigma/J = {strength:.2f}: xi*(sigma/J)^2 = "
          f"{strength**2 / r:.3f} +- {strength**2 * e / r**2:.3f}")
print(f"fitted exponent of xi against sigma/J = {exponent:.3f}")
print(f"two-valued disorder, centre: xi = {1 / rate_two[0]:.1f} +- "
      f"{error_two[0] / rate_two[0]**2:.1f} resonators")
print(f"12-site check: T transfer = {t_transfer:.6f}, "
      f"T Green function = {t_green:.6f}")
print(f"centre, {first} sites: mean ln T = {lt_first[0].mean():.2f}, "
      f"-2N/xi = {-2 * first / xi_values[0]:.2f}")
print(f"centre, {first} sites: standard deviation of ln T = "
      f"{lt_first[0].std():.2f}")
print(f"mode participation, sigma/J = 0.15: {extents[0]:.1f} resonators")
print(f"mode participation, sigma/J = 0.30: {extents[1]:.1f} resonators")
print(f"participation ratio = {extent_ratio:.2f} (scaling gives 4)")
print(f"pitch = {pitch_um:.0f} um, carrier = {carrier_ghz / 1000:.0f} THz")
print(f"xi at centre = {xi_values[0] * pitch_um / 1000:.2f} mm")
print(f"typical disorder loss at centre = "
      f"{20 / np.log(10) / xi_values[0]:.5f} dB per resonator")
print(f"linewidth with equal decay = {linewidth:.4f} GHz")
print(f"corresponding quality factor = {carrier_ghz / linewidth:.3e}")
print("all assertions hold")
```

Output:

```
coupling J = 100 GHz, sigma = 10 GHz
sigma/J = 0.100, J^2/sigma^2 = 100.0
centre window sigma^2/J = 1.000 GHz
C at exact centre (gamma functions) = 8.7538
C at exact centre / 8 = 1.0942
detuning 0 GHz: eps = 0.0, C = 8.7538
  xi predicted = 875.4 resonators
  xi simulated = 874.9 +- 3.4 resonators
  mean cos(4 theta): predicted -0.0861, simulated -0.0855
detuning 1 GHz: eps = 1.0, C = 8.4904
  xi predicted = 849.0 resonators
  xi simulated = 848.8 +- 3.2 resonators
  mean cos(4 theta): predicted -0.0578, simulated -0.0573
detuning 10 GHz: eps = 10.0, C = 8.0146
  xi predicted = 801.5 resonators
  xi simulated = 805.2 +- 3.0 resonators
  mean cos(4 theta): predicted -0.0018, simulated -0.0015
ensemble: 4000 chains, slope from 5000 to 20000 sites
centre, sigma/J = 0.05: xi*(sigma/J)^2 = 8.673 +- 0.065
centre, sigma/J = 0.10: xi*(sigma/J)^2 = 8.749 +- 0.034
centre, sigma/J = 0.20: xi*(sigma/J)^2 = 8.726 +- 0.017
fitted exponent of xi against sigma/J = -1.996
two-valued disorder, centre: xi = 870.1 +- 3.4 resonators
12-site check: T transfer = 0.163195, T Green function = 0.163195
centre, 5000 sites: mean ln T = -11.57, -2N/xi = -11.42
centre, 5000 sites: standard deviation of ln T = 4.54
mode participation, sigma/J = 0.15: 459.9 resonators
mode participation, sigma/J = 0.30: 122.2 resonators
participation ratio = 3.76 (scaling gives 4)
pitch = 20 um, carrier = 200 THz
xi at centre = 17.51 mm
typical disorder loss at centre = 0.00992 dB per resonator
linewidth with equal decay = 0.4569 GHz
corresponding quality factor = 4.377e+05
all assertions hold
```
